# Truncated Overlap Sums, Negative Norms and Variational Collapse in Bloch Bases: a numerical check

```python
"""Sharp truncation of real-space overlaps can make S(k) indefinite.

Result under test: for a chain of Gaussians, dropping distant overlaps gives
S_N(k) negative eigenvalues at particular k and energies without lower bound.
Canonical orthogonalization removes the collapse, with a controlled error,
but only converged lattice sums restore the variational upper bound.

Symbols (Hartree atomic units): a lattice constant, V0 potential amplitude,
H = -1/2 d2/dx2 - V0 cos(2 pi x/a), N largest neighbour kept,
theta = k a, tau threshold on overlap eigenvalues.
"""
import numpy as np
from scipy import constants
from scipy.linalg import eig, eigh, LinAlgError
from scipy.optimize import brentq

a, V0 = 4.0, 0.2
exps = np.array([0.5, 0.04])
G1 = 2 * np.pi / a
NFULL, NCUT, TAU = 12, 3, 0.03
EV = constants.physical_constants["Hartree energy in eV"][0]


def site_blocks(n):
    """Overlap and Hamiltonian between site 0 and site n."""
    A, B = exps[:, None], exps[None, :]
    p = A + B
    mu = A * B / p
    R = n * a
    s = (4 * A * B / p**2) ** 0.25 * np.exp(-mu * R**2)
    t = mu * (1 - 2 * mu * R**2) * s
    v = -V0 * np.cos(G1 * B * R / p) * np.exp(-G1**2 / (4 * p)) * s
    return s, t + v


BL = {n: site_blocks(n) for n in range(-NFULL, NFULL + 1)}


def bloch(theta, N, taper=False):
    """S and H at theta; inversion symmetry makes the sums real."""
    n = np.arange(-N, N + 1)
    w = 1 - np.abs(n) / (N + 1) if taper else np.ones(len(n))
    ph = np.cos(np.multiply.outer(theta, n)) * w
    return tuple(np.tensordot(ph, np.array([BL[m][i] for m in n]),
                              axes=(-1, 0)) for i in (0, 1))


def plane_waves(theta):
    """Plane-wave Hamiltonian and Fourier coefficients of the Bloch sums."""
    q = theta / a + G1 * np.arange(-15, 16)
    h = np.diag(q**2 / 2)
    h -= V0 / 2 * (np.eye(31, k=1) + np.eye(31, k=-1))
    f = (2 * np.pi / exps) ** 0.25 * np.exp(-q[:, None]**2 / (4 * exps))
    return h, f / np.sqrt(a)


def exact(theta):
    return np.linalg.eigvalsh(plane_waves(theta)[0])


def pencil(H, S):
    e = eig(H, S, right=False)
    assert np.max(np.abs(e.imag)) < 1e-7 * (1 + np.max(np.abs(e.real)))
    return np.sort(e.real)


def canonical(H, S, tau):
    """Energies, coefficient vectors and retained overlap eigenvalues."""
    s, U = np.linalg.eigh(S)
    keep = s > tau
    if not keep.any():
        return np.array([]), None, s[keep]
    X = U[:, keep] / np.sqrt(s[keep])
    e, c = np.linalg.eigh(X.T @ H @ X)
    return e, X @ c, s[keep]


def lam_min(theta, N):
    return np.linalg.eigvalsh(bloch(theta, N)[0])[..., 0]


# Matrix elements against direct quadrature
x = np.linspace(-60, 80, 28001)
dx = x[1] - x[0]
for n in (0, 1, 3):
    for i, al in enumerate(exps):
        for j, be in enumerate(exps):
            g = (2 * al / np.pi)**0.25 * np.exp(-al * x**2)
            y = x - n * a
            h = (2 * be / np.pi)**0.25 * np.exp(-be * y**2)
            sq = np.sum(g * h) * dx
            hq = np.sum((2 * al * x) * (2 * be * y) * g * h / 2
                        - V0 * np.cos(G1 * x) * g * h) * dx
            assert abs(sq - BL[n][0][i, j]) < 1e-9
            assert abs(hq - BL[n][1][i, j]) < 1e-9

# Converged lattice sums against plane-wave sums
for th in (0.0, 0.7, 2.2, 2.9, np.pi):
    S, H = bloch(th, NFULL)
    hp, f = plane_waves(th)
    assert np.allclose(S, f.T @ f, atol=1e-11)
    assert np.allclose(H, f.T @ hp @ f, atol=1e-11)

# Truncation equals convolution with the Dirichlet kernel
grid = 2 * np.pi * np.arange(64) / 64
for th in (1.03, 2.97):
    d = th - grid
    ker = np.sin((NCUT + 0.5) * d) / np.sin(d / 2)
    conv = np.tensordot(ker, bloch(grid, NFULL)[0], axes=(0, 0)) / 64
    assert np.allclose(conv, bloch(th, NCUT)[0], atol=1e-11)

print(f"lattice constant {a:.1f} bohr, V0 {V0:.2f} hartree")
print(f"exponents {exps[0]:.2f} and {exps[1]:.2f} bohr^-2")
for n in range(1, 6):
    print(f"diffuse-diffuse overlap, neighbour {n}: {BL[n][0][1, 1]:.3e}")

# Cutoff scan: smallest overlap eigenvalue in the zone and its position
mesh = np.linspace(0, np.pi, 1201)
full_min = lam_min(mesh, NFULL)
assert full_min.min() > 0
worst = {}
for N in (1, 2, 3, 4, 5, 6, 8):
    lm = lam_min(mesh, N)
    i = np.argmin(lm)
    worst[N] = (lm[i], mesh[i] / np.pi)
    tail = sum(np.linalg.norm(BL[m][0], 2)
               for m in BL if abs(m) > N)
    assert np.all(lm >= full_min - tail - 1e-13)
    print(f"N={N}: min eig S {lm[i]:+.3e} at k={worst[N][1]:.3f} pi/a, "
          f"tail {tail:.2e}")
assert all(worst[N][0] < 0 for N in (1, 2, 3)) and worst[8][0] > 0
assert 0.55 < worst[2][1] < 0.85 and lam_min(np.pi, 2) > 0
print(f"converged: min eig S {full_min.min():.3e} at "
      f"k={mesh[np.argmin(full_min)] / np.pi:.3f} pi/a")

# Supercell overlaps at Gamma contain exactly the folded k points
for M in (4, 5):
    big = np.zeros((M, 2, M, 2))
    for i in range(M):
        for n in range(-NCUT, NCUT + 1):
            big[i, :, (i + n) % M, :] += BL[n][0]
    ev = np.linalg.eigvalsh(big.reshape(2 * M, 2 * M))
    folded = np.linalg.eigvalsh(
        bloch(2 * np.pi * np.arange(M) / M, NCUT)[0]).ravel()
    assert np.allclose(ev, np.sort(folded), atol=1e-11)
    assert (ev[0] < 0) == (M == 4)
    print(f"{M}-cell supercell, N=3: min eig S {ev[0]:+.3e}")

# Indefinite problem at the zone edge
S3, H3 = bloch(np.pi, NCUT)
SF, HF = bloch(np.pi, NFULL)
print(f"diffuse S(pi/a): converged {SF[1, 1]:.5f}, N=3 {S3[1, 1]:.5f}")
s3, U3 = np.linalg.eigh(S3)
print(f"eigenvalues of S at pi/a, N=3: {s3[0]:.5f}, {s3[1]:.5f}")
assert s3[0] < 0 < s3[1] and np.linalg.eigvalsh(H3)[0] > 0
print(f"lowest eigenvalue of H matrix, N=3: "
      f"{np.linalg.eigvalsh(H3)[0]:.3e} hartree")
try:
    eigh(H3, S3)
    refused = False
except LinAlgError:
    refused = True
assert refused
raw = pencil(H3, S3)
assert raw[0] < 0 < raw[1]
phi = np.linspace(0, np.pi, 20001)
C = np.array([np.cos(phi), np.sin(phi)])
nor = np.einsum("ip,ij,jp->p", C, S3, C)
quo = np.einsum("ip,ij,jp->p", C, H3, C) / nor
assert np.all(quo[nor < 0] <= raw[0] + 1e-8)
assert np.all(quo[nor > 0] >= raw[1] - 1e-8)
for eps in (1e-2, 1e-4):
    c = (1 + eps) * U3[:, 0] / np.sqrt(-s3[0]) + U3[:, 1] / np.sqrt(s3[1])
    cn, ce = c @ S3 @ c, c @ H3 @ c
    print(f"trial norm {cn:.2e}: quotient {ce / cn:.2f} hartree")
assert ce / cn < -100
bottom = exact(0.0)[0]
assert raw[0] < bottom
print(f"exact band bottom (k=0): {bottom:.5f} hartree")
print(f"raw roots at pi/a, N=3: {raw[0]:.5f}, {raw[1]:.5f} hartree")
print(f"spurious root at pi/a: {raw[0] * EV:.3f} eV")

# Negative window and divergence at its edge
edge = brentq(lambda t: lam_min(t, NCUT), 0.8 * np.pi, np.pi, xtol=1e-14)
assert np.all((lam_min(mesh, NCUT) < 0) == (mesh > edge))
for th in np.linspace(edge, np.pi, 101):
    assert np.linalg.eigvalsh(bloch(th, NCUT)[1])[0] > 0
print(f"negative window, N=3: k from {edge / np.pi:.5f} to 1 pi/a")
width = np.pi - edge
for fr in (1e-1, 1e-2, 1e-3, 1e-4):
    S, H = bloch(edge + fr * width, NCUT)
    low = pencil(H, S)[0]
    print(f"inside edge by {fr:.0e} of width: root {low:.3f} hartree")
s, U = np.linalg.eigh(S)
pred = U[:, 0] @ H @ U[:, 0] / s[0]
assert low < -100 and abs(pred / low - 1) < 0.01
print(f"edge formula at the last point: {pred:.3f} hartree")
th_out = edge - 1e-4 * width
S, H = bloch(th_out, NCUT)
small_tau = canonical(H, S, 1e-10)[0]
assert len(small_tau) == 2 and small_tau[1] > 100
print(f"outside edge, tau=1e-10: second level {small_tau[1]:.1f} hartree")
print(f"exact second level there: {exact(th_out)[1]:.5f} hartree")

# Canonical orthogonalization over the zone, with its error bound
err_can, err_full, err_fc, dropped = [], [], [], 0
km = np.linspace(0, np.pi, 201)
for th in km:
    S, H = bloch(th, NCUT)
    Sf, Hf = bloch(th, NFULL)
    e0 = exact(th)[0]
    e, c, kept = canonical(H, S, TAU)
    v = c[:, 0]
    R = (v @ Hf @ v) / (v @ Sf @ v)
    bound = (np.linalg.norm(H - Hf, 2)
             + abs(R) * np.linalg.norm(S - Sf, 2)) / kept[0]
    assert abs(e[0] - R) <= bound + 1e-10
    assert e[0] >= e0 - bound - 1e-10
    dropped += len(kept) < 2
    ef = eigh(Hf, Sf, eigvals_only=True)[0]
    efc = canonical(Hf, Sf, 1e-4)[0][0]
    assert ef >= e0 - 1e-9 and efc >= ef - 1e-9
    err_can.append(e[0] - e0)
    err_full.append(ef - e0)
    err_fc.append(efc - e0)
assert max(err_can) > 2 * max(err_full)
ecan = canonical(H3, S3, TAU)[0][0]
efull = eigh(HF, SF, eigvals_only=True)[0]
ecf, _, keptf = canonical(HF, SF, 1e-4)
print(f"exact level at pi/a: {exact(np.pi)[0]:.5f} hartree")
print(f"N=3 canonical, tau={TAU}: {ecan:.5f} hartree; "
      f"bound {bound:.5f}")
print(f"converged sums, all functions: {efull:.5f} hartree")
print(f"converged, tau=1e-4, {len(keptf)} kept: {ecf[0]:.5f} hartree")
print(f"k points with a function dropped, N=3: {dropped} of {len(km)}")
iw = int(np.argmax(err_can))
print(f"error range of lowest level, N=3 canonical: {min(err_can):+.5f} to "
      f"{max(err_can):+.5f} hartree")
print(f"largest error of lowest level at k={km[iw] / np.pi:.3f} pi/a: "
      f"{err_can[iw] * EV:.3f} eV")
print(f"largest error of lowest level, converged sums: {max(err_full):.5f} hartree")
print(f"largest error of lowest level, converged tau=1e-4: {max(err_fc):.5f} hartree")

# One diffuse function per cell: the filter empties the basis at pi/a
only = canonical(H3[1:, 1:], S3[1:, 1:], TAU)[0]
assert len(only) == 0
print(f"diffuse-only basis at pi/a, N=3: {len(only)} functions kept")

# Triangular taper keeps positivity and the global bound, but is biased
for th in km:
    S, H = bloch(th, NCUT, taper=True)
    assert np.linalg.eigvalsh(S)[0] > 0
    et = eigh(H, S, eigvals_only=True)[0]
    assert et >= bottom - 1e-9
print(f"tapered N=3 level at pi/a: {et:.5f} hartree")
print("tests ok")
```

Printed output:

```
lattice constant 4.0 bohr, V0 0.20 hartree
exponents 0.50 and 0.04 bohr^-2
diffuse-diffuse overlap, neighbour 1: 7.261e-01
diffuse-diffuse overlap, neighbour 2: 2.780e-01
diffuse-diffuse overlap, neighbour 3: 5.613e-02
diffuse-diffuse overlap, neighbour 4: 5.976e-03
diffuse-diffuse overlap, neighbour 5: 3.355e-04
N=1: min eig S -4.564e-01 at k=1.000 pi/a, tail 7.13e-01
N=2: min eig S -6.895e-02 at k=0.687 pi/a, tail 1.25e-01
N=3: min eig S -1.124e-02 at k=1.000 pi/a, tail 1.26e-02
N=4: min eig S +6.694e-04 at k=1.000 pi/a, tail 6.91e-04
N=5: min eig S +4.964e-07 at k=1.000 pi/a, tail 2.02e-05
N=6: min eig S +2.030e-05 at k=1.000 pi/a, tail 3.13e-07
N=8: min eig S +1.999e-05 at k=1.000 pi/a, tail 1.11e-11
converged: min eig S 1.999e-05 at k=1.000 pi/a
4-cell supercell, N=3: min eig S -1.124e-02
5-cell supercell, N=3: min eig S +1.644e-02
diffuse S(pi/a): converged 0.00281, N=3 -0.00849
eigenvalues of S at pi/a, N=3: -0.01124, 0.96611
lowest eigenvalue of H matrix, N=3: 2.059e-03 hartree
trial norm -2.01e-02: quotient -19.56 hartree
trial norm -2.00e-04: quotient -1947.51 hartree
exact band bottom (k=0): -0.01603 hartree
raw roots at pi/a, N=3: -0.18321, 0.20987 hartree
spurious root at pi/a: -4.985 eV
negative window, N=3: k from 0.88768 to 1 pi/a
inside edge by 1e-01 of width: root -0.726 hartree
inside edge by 1e-02 of width: root -6.737 hartree
inside edge by 1e-03 of width: root -66.955 hartree
inside edge by 1e-04 of width: root -669.141 hartree
edge formula at the last point: -669.149 hartree
outside edge, tau=1e-10: second level 669.1 hartree
exact second level there: 0.42990 hartree
exact level at pi/a: 0.20453 hartree
N=3 canonical, tau=0.03: 0.20988 hartree; bound 0.00455
converged sums, all functions: 0.20453 hartree
converged, tau=1e-4, 1 kept: 0.20985 hartree
k points with a function dropped, N=3: 59 of 201
error range of lowest level, N=3 canonical: -0.02098 to +0.04894 hartree
largest error of lowest level at k=0.710 pi/a: 1.332 eV
largest error of lowest level, converged sums: 0.00044 hartree
largest error of lowest level, converged tau=1e-4: 0.00581 hartree
diffuse-only basis at pi/a, N=3: 0 functions kept
tapered N=3 level at pi/a: 0.03694 hartree
tests ok
```
